# Delocalization index of a polar two-electron bond

## 1. The symmetric bond, by counting

Take two equivalent atoms A and B with one orthonormal function each, $\phi_A$ and $\phi_B$. Two electrons of opposite spin fill the bonding orbital

$$\psi=\frac{\phi_A+\phi_B}{\sqrt2}.$$

Each electron is found on A with probability 1/2. In this state the two electrons are placed independently, so the populations $(N_A,N_B)$ are $(2,0)$, $(1,1)$ and $(0,2)$ with probabilities 1/4, 1/2 and 1/4.

The mean populations are both one, yet the populations fluctuate, and what A loses B gains. The product $N_AN_B$ is one in the middle case and zero in the others, so $\langle N_AN_B\rangle=1/2$ and

$$\mathrm{cov}(N_A,N_B)=\langle N_AN_B\rangle-\langle N_A\rangle\langle N_B\rangle=\tfrac12-1=-\tfrac12 .$$

The two-centre delocalization index is defined by

$$\delta(A,B)=-2\,\mathrm{cov}(N_A,N_B).$$

With this factor an equally shared pair has $\delta=1$: the index counts shared pairs, not shared electrons. If the pair sat permanently on B, the populations would not fluctuate and $\delta$ would vanish. A polar bond lies between these cases.

## 2. Any doubly filled orbital

Let space be divided into two regions, A and B, that do not overlap and together fill it. Let $\rho$ be the electron density and $\rho_2$ the pair density, normalised to $N(N-1)$ for $N$ electrons. The product $N_AN_B$ counts ordered pairs with the first electron in A and the second in B. One electron cannot be in both regions, so there is no self-term, and

$$\langle N_AN_B\rangle=\int_A\!\int_B\rho_2(1,2).$$

Hence

$$\delta(A,B)=2\int_A\!\int_B\left[\rho(1)\rho(2)-\rho_2(1,2)\right].$$

For a real, normalised orbital $\psi$ filled twice, the determinant is $\psi(1)\psi(2)$ times the normalised spin singlet. Summing its square over spins gives $\psi^2(1)\psi^2(2)$. The normalisation $N(N-1)=2$ then fixes

$$\rho_2(1,2)=2\psi^2(1)\psi^2(2),\qquad \rho(1)=2\psi^2(1).$$

Define the weights $w_A=\int_A\psi^2$ and $w_B=\int_B\psi^2$, with $w_A+w_B=1$. Then

$$\delta=2(4-2)w_Aw_B=4w_Aw_B .$$

Now let $q=N_B-1$, where $N_B=2w_B$ is the mean population. This is the charge moved from A to B, in units of $e$, relative to one electron on each atom. It gives $w_B=(1+q)/2$ and $w_A=(1-q)/2$, so

$$\boxed{\delta=(1-q)(1+q)=1-q^2.}$$

The same result holds when the populations refer to orthonormal functions instead of regions. Two electrons of equal spin are absent, and the two opposite-spin assignments give $\langle N_AN_B\rangle=2w_Aw_B$. The product of the means is $4w_Aw_B$, so again $\delta=4w_Aw_B$.

Two limits are immediate. At $q=0$ the symmetric value one returns; at $q=\pm1$ the pair is localised and $\delta=0$. Near the symmetric point the loss is of second order in $q$, so the index responds weakly to a small charge transfer.

The value one requires $w_A=w_B$. In a homonuclear bond this holds if the partition respects the symmetry. An off-centre boundary would give $\delta<1$ even there.

## 3. Polarity from a two-level Hamiltonian

To connect $q$ with an energy, let A have on-site energy $+\Delta$ and B have $-\Delta$. The full on-site difference is therefore $2\Delta$. With hopping $-t$, $t>0$, and orthonormal functions,

$$H=\begin{pmatrix}\Delta&-t\\-t&-\Delta\end{pmatrix}.$$

The eigenvalues are $\pm W$, where $W=\sqrt{\Delta^2+t^2}$. Write $\psi=c_A\phi_A+c_B\phi_B$. For the lower level, $E=-W$, the first row reads

$$(\Delta+W)c_A-tc_B=0,\qquad \frac{c_A}{c_B}=\frac{t}{W+\Delta}.$$

The charge transfer is $q=w_B-w_A=c_B^2-c_A^2$ for a normalised orbital. Therefore

$$q=\frac{(W+\Delta)^2-t^2}{(W+\Delta)^2+t^2}.$$

Use $W^2=\Delta^2+t^2$. The numerator becomes $2\Delta(W+\Delta)$ and the denominator $2W(W+\Delta)$. Thus

$$q=\frac{\Delta}{\sqrt{\Delta^2+t^2}},\qquad
\boxed{\delta=\frac{t^2}{\Delta^2+t^2}.}$$

With $x=|\Delta|/t$ this is $\delta=1/(1+x^2)$, and

$$\frac{d\delta}{dx}=-\frac{2x}{(1+x^2)^2}<0\quad(x>0).$$

At fixed hopping the index therefore falls strictly from one as the polarity grows. It depends on the ratio $\Delta/t$: a large energy difference does not by itself make a bond ionic if the hopping is also large.

For small $x$, $\delta\approx1-x^2$. For large $x$, $\delta\approx1/x^2$, so the sharing dies as a power of the polarity.

Take $t=2$ eV. At $\Delta=1$ eV,

$$q=\frac{1}{\sqrt{1+4}}=0.447,\qquad \delta=\frac{4}{1+4}=0.800 .$$

Nearly half an electron has moved, yet four fifths of the index remains. Other values are:

| $\Delta$ (eV) | $q$ ($e$) | $\delta$ |
|---:|---:|---:|
| 0 | 0 | 1.000 |
| 0.5 | 0.243 | 0.941 |
| 2 | 0.707 | 0.500 |
| 4 | 0.894 | 0.200 |
| 8 | 0.970 | 0.059 |

The half-value lies at $\Delta=t$, where the on-site difference $2\Delta$ equals twice the hopping.

## 4. Atomic functions that overlap

Real atomic functions on neighbouring atoms overlap. Let $s=\langle\phi_A|\phi_B\rangle$, $0<s<1$, and let $e$ be the mean on-site energy. With Pauli matrices acting in the A, B space,

$$H=e+\Delta\sigma_z+h\sigma_x,\qquad S=1+s\sigma_x .$$

The coefficients obey $Hc=ESc$ and $c^TSc=1$. Set $u=S^{1/2}c$, which has $u^Tu=1$. The equation becomes an ordinary eigenvalue problem for $H'=S^{-1/2}HS^{-1/2}$; this is Löwdin orthogonalisation.

Write $S^{-1/2}=a+b\sigma_x$. On the eigenvectors of $\sigma_x$ this requires

$$a+b=\frac1{\sqrt{1+s}},\qquad a-b=\frac1{\sqrt{1-s}}.$$

Since $\sigma_x\sigma_z=-\sigma_z\sigma_x$,

$$(a+b\sigma_x)\sigma_z(a+b\sigma_x)=\sigma_z(a^2-b^2)=\frac{\sigma_z}{\sqrt{1-s^2}}.$$

The rest of $H$ commutes with $S$, so it is multiplied by $S^{-1}=(1-s\sigma_x)/(1-s^2)$:

$$\frac{(e+h\sigma_x)(1-s\sigma_x)}{1-s^2}
=\frac{(e-hs)+(h-es)\sigma_x}{1-s^2}.$$

Define $g=h-es$ and assume $g\ne0$. The half-splitting is now $\Delta/\sqrt{1-s^2}$, and the hopping has size $|g|/(1-s^2)$. The sign of $g$ changes the relative sign of $u_A$ and $u_B$, not their squares. Section 3 then gives

$$q_L=\frac{\Delta}{\sqrt{\Delta^2+g^2/(1-s^2)}},\qquad \delta_L=1-q_L^2 .$$

At $s=0$ the earlier formula returns with $|h|=t$. Moving the energy zero by $k$ changes $e$ to $e+k$ and $h$ to $h+ks$, so $g$ is unchanged, as it must be.

Mulliken populations divide the overlap density equally. The fraction on A is $p_A=c_A(Sc)_A=c_A^2+sc_Ac_B$, and similarly for B. Their difference is

$$q_M=p_B-p_A=c_B^2-c_A^2=-c^T\sigma_zc .$$

Insert $c=S^{-1/2}u$ and use the product just found:

$$q_M=-\frac{u^T\sigma_zu}{\sqrt{1-s^2}}=\frac{q_L}{\sqrt{1-s^2}} .$$

The corresponding index is the Mayer index. With $P=2cc^T$,

$$\delta_M=(PS)_{AB}(PS)_{BA}=4p_Ap_B=1-q_M^2 .$$

It also starts at one and falls as $|\Delta|$ grows at fixed $s$ and $g$. But $|q_M|$ can exceed one. The crossing $q_M^2=1$ means $q_L^2=1-s^2$, or

$$\Delta^2=(1-s^2)\Delta^2+g^2,\qquad |\Delta|=\frac{|g|}{s}.$$

Beyond this point, for $\Delta>0$, $p_A=c_A(c_A+sc_B)$ is negative. This requires $c_A$ and $c_B$ to have opposite signs: the equal division of a negative overlap density removes more from A than $c_A^2$ supplies. A negative Mayer index here is a fault of the population division, not a negative amount of sharing.

## 5. A partition of space

The regions of Section 2 cannot give negative weights. To compare them with the orbital partitions, take two equal normalised Gaussians, $\phi\propto e^{-\alpha r^2}$, centred at $x=\mp R/2$, and cut space at the midplane $x=0$. The transverse factors integrate to one, so the $x$ direction suffices.

The exponent in $\phi_A\phi_B$ is

$$-\alpha\left[(x+R/2)^2+(x-R/2)^2\right]=-2\alpha x^2-\alpha R^2/2 .$$

The first term integrates to one with the normalisation, leaving $s=e^{-\alpha R^2/2}$. The fraction of $\phi_A^2$ beyond the midplane is

$$\lambda=\sqrt{\frac{2\alpha}{\pi}}\int_{R/2}^{\infty}e^{-2\alpha y^2}dy
=\tfrac12\,\mathrm{erfc}\!\left(\frac{\sqrt{2\alpha}\,R}{2}\right).$$

Now calculate $q_R=\int_B\psi^2-\int_A\psi^2$. The $c_A^2$ term contributes $\lambda-(1-\lambda)=-(1-2\lambda)$, and the $c_B^2$ term contributes the opposite value. The cross term vanishes because $\phi_A\phi_B$ is even in $x$. Thus

$$q_R=(1-2\lambda)(c_B^2-c_A^2)=(1-2\lambda)q_M,$$

$$\delta_R=1-q_R^2=1-\frac{(1-2\lambda)^2}{1-s^2}\,q_L^2 .$$

All three charges are fixed multiples of $q_L$, and $q_L^2$ rises strictly with $|\Delta|$. The index therefore falls from one in all three partitions, although its values differ. This relies on the symmetric cut: with an off-centre boundary the index is below one at $\Delta=0$ and at first rises for one sign of $\Delta$.

For $\alpha R^2=3$, the overlap is $s=0.2231$ and the tail is $\lambda=0.0416$. Choose $e=0$ and $h=-2$ eV, so $g=-2$ eV. At $\Delta=2$ eV,

$$q_L^2=\frac{4}{4+4/(1-0.2231^2)}=0.487,\qquad \delta_L=0.513 .$$

Dividing $q_L^2$ by $1-s^2=0.950$ gives $q_M^2=0.513$ and $\delta_M=0.487$. Multiplying $q_M^2$ by $(1-2\lambda)^2=0.840$ gives $q_R^2=0.431$ and $\delta_R=0.569$. The same orbital thus has three indices, spread over about 0.08. Bonds should be compared within one partition.

At strong polarity the choice matters more. The Mayer index crosses zero at $2/0.2231=8.96$ eV. At $\Delta=12$ eV the Löwdin, Mayer and real-space values are 0.028, $-0.023$ and 0.141.

As $\Delta\to\infty$ at fixed $h$ and $s$, $q_L\to1$ and

$$\delta_R\to1-\frac{(1-2\lambda)^2}{1-s^2}\approx0.12 .$$

This remainder comes from the part of the limiting orbital that lies across the midplane. It is not a sign of covalent mixing between the Löwdin functions, whose index tends to zero. A boundary placed at the density minimum would leave about 0.02 in this limit, and at moderate polarity, for example $\Delta=2$ eV, this density has no minimum between the centres at all; the real-space values above belong to the fixed midplane. Holding $h$ and $s$ fixed is also a model choice, since a change of atom would normally alter both.

## 6. When the electrons avoid each other

Return to orthonormal functions and add a repulsion $U$ whenever both electrons occupy one atom. If this is treated in restricted mean field, one orbital is still filled twice, and $\delta=1-q^2$ remains true with the self-consistent $q$. The exact ground state of the two-site model is no longer a single determinant, and the relation must be replaced.

Let $p_{AA}$ and $p_{BB}$ be the probabilities of finding both electrons on A or on B, and let $w_I=p_{AA}+p_{BB}$. Then $q=p_{BB}-p_{AA}$, the means are $1-q$ and $1+q$, and $\langle N_AN_B\rangle=1-w_I$. Therefore

$$\delta=-2\left[(1-w_I)-(1-q^2)\right]=2(w_I-q^2).$$

For $U=0$, independent placement gives $w_I=w_A^2+w_B^2=(1+q^2)/2$, which restores $1-q^2$.

At $\Delta=0$, the covalent singlet $(|AB\rangle+|BA\rangle)/\sqrt2$ has energy zero. It couples to the even ionic state $(|AA\rangle+|BB\rangle)/\sqrt2$, of energy $U$. Each covalent component reaches each ionic component by one hop, with amplitude $-t$. The four contributions, times the normalisation $1/2$, give a coupling $-2t$.

This is the two-level problem of Section 3 with half-splitting $U/2$ and hopping $2t$. The weight of its upper basis state is

$$w_I=\frac12\left(1-\frac{U/2}{\sqrt{U^2/4+4t^2}}\right),$$

and since $q=0$,

$$\delta=2w_I=1-\frac{U}{\sqrt{U^2+16t^2}} .$$

For $U=8$ eV and $t=2$ eV, $\delta=1-8/\sqrt{128}=0.293$. The bond is symmetric, but repulsion suppresses the population fluctuations that the index measures.

If the repulsion is strong enough, polarity can now raise the index. It does so for $U=2t$ and $U=4t$, whereas for $U=t$ the index still falls from its value at $\Delta=0$. At $\Delta=4$ eV the configuration $|BB\rangle$ has energy $U-2\Delta=0$, equal to that of the covalent state, while $|AA\rangle$ lies at 16 eV. If $|AA\rangle$ is neglected, the two degenerate states mix equally, so $w_I=q=1/2$ and $\delta=2(1/2-1/4)=1/2$. The full calculation gives $q=0.446$ and $\delta=0.541$, well above 0.293. At $\Delta=12$ eV the pair is mostly on B and the index has dropped to 0.057.

The fall from one with polarity is thus a result for a single doubly filled orbital. With any repulsion $U>0$, the covariance index of this model starts below one, and for $U=4t$, as in the example above, it first rises with polarity and then falls.

## 7. A low index without polarity

Chalcogenides used for phase-change memory raise a second question: can a low index be read as a polar bond? Consider a row of aligned p orbitals, one per atom, with one electron per orbital on average. In GeTe, for example, if the s electrons are set aside, two p electrons from Ge and four from Te half-fill the six p orbitals of the pair of atoms. The model below keeps the half-filling but makes all sites equal, in order to isolate the effect of sharing along a row. It does not give the index of GeTe itself, where the Ge and Te p levels differ and the bonds alternate in length, so that charge transfer and alternation act as well.

Several orbitals are now filled, so the index needs a more general form. For one spin, let $\gamma_{AB}=\sum_i c_{Ai}c_{Bi}$, summed over filled real orbitals. The probability that this spin occupies both A and B is

$$\sum_{i<j}(c_{Ai}c_{Bj}-c_{Aj}c_{Bi})^2=\gamma_{AA}\gamma_{BB}-\gamma_{AB}^2 .$$

The squared terms, summed over all $i,j$ and halved, give the first product; the cross term gives the second. Each spin thus contributes $-\gamma_{AB}^2$ to the covariance, and opposite spins contribute nothing. With $P=2\gamma$,

$$\delta=-2(-2\gamma_{AB}^2)=P_{AB}^2 .$$

For a single bond, $P_{AB}=2c_Ac_B$ and Section 2 is recovered.

Close the row into a ring of $N=4n+2$ sites with equal hopping $-t$. For like-oriented p orbitals the hopping has the opposite sign, but reversing every second orbital restores $-t$ on an even ring and leaves $P_{AB}^2$ unchanged. The orbitals are waves with phase step $\theta m$, $\theta=2\pi/N$, and energy $-2t\cos(\theta m)$. The $N$ electrons fill the $2n+1$ lowest orbitals, $m=-n,\ldots,n$. Pairing $m$ with $-m$ gives real orbitals, and for neighbours

$$P_{01}=\frac2N\sum_{m=-n}^{n}\cos(\theta m).$$

Multiply the sum by $2\sin(\theta/2)$ and use

$$2\sin(\theta/2)\cos(\theta m)=\sin[(m+\tfrac12)\theta]-\sin[(m-\tfrac12)\theta].$$

The terms telescope to $2\sin[(n+\tfrac12)\theta]$. Since $(n+\tfrac12)\theta=\pi/2$, this equals 2, and

$$P_{01}=\frac{2}{N\sin(\pi/N)},\qquad
\delta=P_{01}^2\ \longrightarrow\ \frac4{\pi^2}=0.405\quad(N\to\infty).$$

Every site holds one electron, so there is no charge transfer. Had the isolated-bond formula been applied to $\delta=0.405$, it would have given $|q|=\sqrt{1-0.405}=0.77$, which is wrong for this ring.

The sharing has been spread out, not lost. The filled orbitals are orthonormal, so $\gamma^2=\gamma$ and $P^2=2P$. Its diagonal element, with $P_{AA}=1$, gives

$$\sum_{B\ne A}P_{AB}^2=2P_{AA}-P_{AA}^2=1 .$$

Each orbital has a total index of one with all others. Its two neighbours take about $2\times0.405=0.81$ of it, and more distant sites take the rest.

Bond alternation gathers the sharing again. In a ring of 202 sites with hoppings alternating between 2 and 1 eV, the index of the strong bond is 0.873. If the weak hopping vanished, each strong bond would be an isolated symmetric pair with $\delta=1$.

A reduced index can therefore come from charge transfer, from repulsion or from sharing over several bonds. To assign it to polarity one also needs the charges, the connectivity and some measure of the correlation between the electrons. In the two-site model of Section 6, $q=0.446$ goes with $\delta=0.541$, whereas a doubly filled orbital with the same charge has $1-q^2=0.801$. The numerical output below gives the values for the cases considered here.

## Calculated quantities

```
hopping t = 2.0 eV
Delta = 0.0 eV: q = -0.0000 e, delta = 1.0000
Delta = 0.5 eV: q = 0.2425 e, delta = 0.9412
Delta = 1.0 eV: q = 0.4472 e, delta = 0.8000
Delta = 2.0 eV: q = 0.7071 e, delta = 0.5000
Delta = 4.0 eV: q = 0.8944 e, delta = 0.2000
Delta = 8.0 eV: q = 0.9701 e, delta = 0.0588
Gaussian exponent times R^2 = 3.0
overlap s = 0.2231, density tail lambda = 0.0416
off-diagonal element h = -2.0 eV, mean energy e = 0 eV
Delta = 0.0 eV: Loewdin 1.0000, Mayer 1.0000, real space 1.0000
Delta = 2.0 eV: Loewdin 0.5128, Mayer 0.4872, real space 0.5691
Delta = 4.0 eV: Loewdin 0.2083, Mayer 0.1668, real space 0.2998
Delta = 12.0 eV: Loewdin 0.0284, Mayer -0.0225, real space 0.1407
Mayer index crosses zero at Delta = 8.963 eV
large-Delta limit, Mayer = -0.0524
large-Delta limit, real space = 0.1156
on-site repulsion U = 8.0 eV, hopping t = 2.0 eV
Delta = 0.0 eV with U: q = -0.0000 e, delta = 0.2929
Delta = 4.0 eV with U: q = 0.4459 e, delta = 0.5410
Delta = 12.0 eV with U: q = 0.9707 e, delta = 0.0574
ring of 202 sites, equal hoppings 2 eV: delta = 0.4053
infinite equal-bond ring: delta = 0.4053
ring, hoppings 2 and 1 eV: strong-bond delta = 0.8728
```
